# Quasi-elastic polar-optical scattering and the high-temperature mobility

Electrons of charge $-e$ move in one isotropic parabolic band, $E=\hbar^2k^2/2m$, of a polar semiconductor. They are nondegenerate, so $f_0\propto e^{-E/k_BT}$, and couple weakly to one longitudinal optical (LO) mode of frequency $\omega$, taken as independent of wavevector. The phonons stay in equilibrium, with occupation $N=1/(e^{\hbar\omega/k_BT}-1)$. Screening by the electrons is neglected and the applied field is weak. The relative permittivity is $\kappa_\infty$ when the ions are held fixed and $\kappa_s$ when they can follow. Define

$$\frac1{\varepsilon_p}=\frac1{\varepsilon_0}\left(\frac1{\kappa_\infty}-\frac1{\kappa_s}\right),\qquad x=\frac{k_BT}{\hbar\omega},\qquad \epsilon=\frac{E}{\hbar\omega}.$$

An optical phonon changes the electron's energy by $\hbar\omega$, so a relaxation time cannot be assumed at the start. The problem asks when one exists and what mobility follows.

## (a) How strong is the coupling?

**Find $|M_q|^2$ in $H_{int}=\sum_{\mathbf q}(M_qe^{i\mathbf q\cdot\mathbf r}b_{\mathbf q}+\text{h.c.})$ from the two permittivities.**

Put two equal fixed charges at $\mathbf r_1,\mathbf r_2$ and let $\rho_{\mathbf q}=e^{i\mathbf q\cdot\mathbf r_1}+e^{i\mathbf q\cdot\mathbf r_2}$. Each mode is then a displaced oscillator. Completing the square gives

$$\hbar\omega b^\dagger b+M\rho b+M^*\rho^*b^\dagger=\hbar\omega\Big(b^\dagger+\frac{M\rho}{\hbar\omega}\Big)\Big(b+\frac{M^*\rho^*}{\hbar\omega}\Big)-\frac{|M|^2|\rho|^2}{\hbar\omega}.$$

Since $|\rho|^2=2+2\cos\mathbf q\cdot(\mathbf r_1-\mathbf r_2)$, the part that depends on the separation is $-(2|M_q|^2/\hbar\omega)\cos\mathbf q\cdot(\mathbf r_1-\mathbf r_2)$ per mode.

This must be the change in the Coulomb energy when the ions are released. In a volume $V$ the Coulomb coefficient of the same cosine is $e^2/(V\varepsilon_0\kappa q^2)$. Replacing $\kappa_\infty$ by $\kappa_s$ changes it by $-e^2/(V\varepsilon_pq^2)$. Hence

$$|M_q|^2=\frac{e^2\hbar\omega}{2V\varepsilon_pq^2}.$$

The factor $1/q^2$ favours small momentum transfer.

## (b) What replaces the relaxation time?

**Linearise the Boltzmann equation without assuming elastic collisions.**

The golden rule gives the transition rate

$$S(\mathbf k,\mathbf k')=\frac{2\pi}{\hbar}|M_q|^2\left[N\delta(E'-E-\hbar\omega)+(N+1)\delta(E'-E+\hbar\omega)\right],$$

with $\mathbf q=\mathbf k'-\mathbf k$. In a field $\mathbf F$ write

$$f-f_0=e\,\mathbf F\cdot\mathbf v\,\phi(E)\frac{\partial f_0}{\partial E}=-\frac{e}{k_BT}\mathbf F\cdot\mathbf v\,\phi(E)f_0 .$$

This defines $\phi$. It has the dimension of time, but it is not yet the inverse of any rate.

The drift term is $-(e/\hbar)\mathbf F\cdot\nabla_{\mathbf k}f_0=(e/k_BT)\mathbf F\cdot\mathbf v f_0$. It equals the collision term $\sum_{\mathbf k'}[S(\mathbf k',\mathbf k)f(\mathbf k')-S(\mathbf k,\mathbf k')f(\mathbf k)]$. Because $N+1=Ne^{\hbar\omega/k_BT}$, detailed balance holds: $S(\mathbf k',\mathbf k)f_0(\mathbf k')=S(\mathbf k,\mathbf k')f_0(\mathbf k)$. Using it and dividing by $ef_0/k_BT$,

$$\mathbf F\cdot\mathbf v=\sum_{\mathbf k'}S(\mathbf k,\mathbf k')\left[\mathbf F\cdot\mathbf v\,\phi(E)-\mathbf F\cdot\mathbf v'\phi(E')\right].$$

Let $\theta$ be the angle between $\mathbf k$ and $\mathbf k'$. Averaging over the azimuth about $\mathbf k$ turns $\mathbf F\cdot\mathbf v'$ into $(k'/k)\cos\theta\,\mathbf F\cdot\mathbf v$. Therefore

$$1=\sum_{\mathbf k'}S(\mathbf k,\mathbf k')\left[\phi(E)-\frac{k'}{k}\cos\theta\,\phi(E')\right].$$

The equation links $E$ to $E\pm\hbar\omega$, and so to a ladder of energies.

## (c) What are the angular integrals?

**Evaluate the coefficients of $\phi(E)$ and $\phi(E')$ for one channel, leaving out its factor $N$ or $N+1$.**

From here on measure wavevectors in units of $k_0=\sqrt{2m\omega/\hbar}$. Then $k^2=\epsilon$ and $k'^2=\epsilon\pm1$, with the upper sign for absorption. The sum over states is $V/(2\pi)^3$ times an integral, the azimuth gives $2\pi$, and the delta function gives $m/\hbar^2$ times the final wavevector. The constants combine into

$$\frac{e^2m\omega}{4\pi\varepsilon_p\hbar^2k_0}=\alpha\omega,\qquad \alpha=\frac{e^2\sqrt m}{4\pi\varepsilon_p\hbar\sqrt{2\hbar\omega}},$$

where $\alpha$ is the Fröhlich constant. With $c=\cos\theta$, $a=k^2+k'^2$, $b=2kk'$ and $L=\ln[(k+k')/|k-k'|]$, the integrals are

$$\int_{-1}^1\frac{dc}{a-bc}=\frac{2L}{b},\qquad \int_{-1}^1\frac{c\,dc}{a-bc}=-\frac2b+\frac{2aL}{b^2}.$$

The second follows from $c/(a-bc)=-1/b+(a/b)/(a-bc)$. Multiplying the first by $\alpha\omega k'$ and the second by $\alpha\omega k'^2/k$ gives

$$O=\alpha\omega\frac Lk,\qquad I=\alpha\omega\left[-\frac{k'}{k^2}+\frac{(k^2+k'^2)L}{2k^3}\right].$$

The equation of part (b) is now

$$N[O_+\phi(E)-I_+\phi(E+\hbar\omega)]+(N+1)[O_-\phi(E)-I_-\phi(E-\hbar\omega)]=1,$$

with the emission bracket absent when $E<\hbar\omega$.

## (d) When does a relaxation time emerge?

**Take $E\gg\hbar\omega$ and $k_BT\gg\hbar\omega$, and find $\tau(E)$.**

First suppose the collision is elastic. Then $q^2=2k^2(1-c)$, and the momentum-loss factor $1-c$ cancels the angular dependence of $1/q^2$:

$$\frac{1-c}{q^2}=\frac1{2k^2}.$$

Equal intervals of $c$ contribute equally. One channel gives $\alpha\omega k\int dc/(2k^2)=\alpha\omega/k$, so

$$\frac1\tau=\alpha\omega(2N+1)\sqrt{\frac{\hbar\omega}{E}} .$$

To see what the elastic assumption costs, insert $\phi_0=k/[\alpha\omega(2N+1)]$ in the full equation. Let $u=1/\epsilon$. One channel contains

$$\frac{O_\pm k-I_\pm k'}{\alpha\omega}=L_\pm+\frac{k'^2}{k^2}-\frac{k^2+k'^2}{2k^2}\,\frac{k'}{k}L_\pm .$$

Here $k'^2/k^2=1\pm u$, $(k^2+k'^2)/2k^2=1\pm u/2$ and $k'/k=1\pm u/2-u^2/8+\dots$. The product of the last two is $1\pm u+u^2/8$ to second order. Also $|k'^2-k^2|=1$ makes $L_\pm=2\ln(k+k')=\ln4\epsilon\pm u/2+\dots$. The channel is therefore

$$1\pm u(1-\ln4\epsilon)-u^2\left(\tfrac12+\tfrac18\ln4\epsilon\right)+\dots$$

Weighting by $N$ and $N+1$ nearly cancels the terms linear in $u$. After division by $2N+1$, the left side of the Boltzmann equation is

$$1+\frac{\ln4\epsilon-1}{(2N+1)\epsilon}-\frac{\frac12+\frac18\ln4\epsilon}{\epsilon^2}+\dots$$

instead of 1. The mismatch is small when both $E$ and $k_BT$ are large compared with $\hbar\omega$. It is not small for $E\lesssim\hbar\omega$, however hot the crystal is; part (g) treats the effect of those carriers. A direct solution of the ladder at $x=50$ tested the law: at $\epsilon=25.5$, $50.5$ and $200.5$, $\phi$ agreed with $\sqrt\epsilon/(2x\alpha\omega)$ to within 0.5%.

Now $2N+1=\coth(1/2x)\simeq2x$. Substituting $\alpha$,

$$\tau(E)=\frac{\hbar\sqrt E}{2\alpha\sqrt{\hbar\omega}\,k_BT}
=\frac{2\sqrt2\,\pi\varepsilon_p\hbar^2\sqrt E}{e^2\sqrt m\,k_BT}.$$

Thus $\tau\propto\sqrt E/T$. The phonon energy has cancelled at fixed $\varepsilon_p$: a softer mode is more populated, $N\propto1/\omega$, but each quantum couples less strongly, $|M_q|^2\propto\omega$.

## (e) How much energy is exchanged during $\tau$?

**Compare the collision rate with the momentum relaxation rate.**

The total collision rate is $NO_++(N+1)O_-\simeq\alpha\omega(2N+1)\ln(4\epsilon)/k$. Dividing by $1/\tau$ gives the number of collisions in one momentum relaxation time:

$$n_c\simeq\ln\frac{4E}{\hbar\omega}.$$

The total rate has no elastic limit. If $\hbar\omega$ were set to zero in the kinematics, the smallest $q$ would vanish and the logarithm would diverge. Momentum loss stays finite because small-$q$ collisions hardly turn the electron.

For independent steps $\pm\hbar\omega$ of nearly equal probability, the rms energy change during $\tau$ is

$$\Delta E_{rms}\simeq\hbar\omega\sqrt{\ln(4E/\hbar\omega)}\ll E .$$

The mean change is smaller still. It is $\tau\hbar\omega[NO_+-(N+1)O_-]$. With $L_\pm=\ln4\epsilon\pm1/2\epsilon$ this becomes

$$\langle\Delta E\rangle\simeq\hbar\omega\left[-\frac{\ln4\epsilon}{2x}+\frac1{2\epsilon}\right].$$

This is the meaning of quasi-elastic: every collision exchanges a quantum, yet during $\tau$ the energy moves by a small fraction while the mean momentum along the initial direction falls to about $1/e$ of its starting value.

## (f) What is the mobility?

**Average $\tau(E)$ and find the power of $T$.**

The current is $\mathbf j=-(2e/V)\sum_{\mathbf k}\mathbf v(f-f_0)$, with 2 for spin. Inserting $f-f_0$ and using isotropy gives $\mathbf j=ne\mu\mathbf F$, with

$$\mu=\frac{e}{3k_BT}\langle v^2\tau\rangle .$$

Set $z=E/k_BT$, $v^2=2zk_BT/m$ and $\tau=\tau(k_BT)\sqrt z$. The density of states supplies another $\sqrt z$, so

$$\mu=\frac{2e\,\tau(k_BT)}{3m}\,\frac{\int_0^\infty z^2e^{-z}dz}{\int_0^\infty z^{1/2}e^{-z}dz}
=\frac{2e\,\tau(k_BT)}{3m}\,\frac{2}{\sqrt\pi/2}=\frac{8}{3\sqrt\pi}\,\frac{e\,\tau(k_BT)}{m}.$$

With $\tau(k_BT)$ from part (d),

$$\mu=\frac{16\sqrt{2\pi}}{3}\,\frac{\varepsilon_p\hbar^2}{e\,m^{3/2}\sqrt{k_BT}}\propto T^{-1/2}.$$

Phonon occupation supplies $T^{-1}$. Hotter carriers have a longer $\tau$, which returns $T^{1/2}$. Here $m$ and both permittivities are held fixed as $T$ changes.

A nonpolar optical or intervalley process with $|M|^2$ independent of $q$ behaves differently. For nearly elastic scattering into a parabolic valley with no energy offset, its rate follows $T$ times the density of states, so $\tau\propto T^{-1}E^{-1/2}$. The same average then gives $\mu\propto T^{-3/2}$. The exponent $-1/2$ therefore comes from the long-range coupling as well as from the hot phonons.

## (g) How large is the error of the limit?

**Find the leading correction, including carriers with $E\lesssim\hbar\omega$.**

The mobility integrand is $z^2e^{-z}$, so carriers below $\hbar\omega$ supply about $\frac12\int_0^{1/x}z^2dz=1/(6x^3)$ of the limiting value.

For a systematic estimate, write the Boltzmann equation as $A\phi=1$ in units where $\alpha\omega=1$, and define $\langle a,b\rangle=\int d\epsilon\,\epsilon^{3/2}e^{-\epsilon/x}ab$. Then $\mu\propto\langle1,\phi\rangle$. Detailed balance makes $A$ symmetric, and

$$\langle\psi,A\psi\rangle=\frac12\int d\epsilon\,\sqrt\epsilon\,e^{-\epsilon/x}\sum_{\mathbf k'}S\,|\mathbf k\psi-\mathbf k'\psi'|^2\ge0.$$

The Cauchy–Schwarz inequality gives $\langle1,\psi\rangle^2=\langle\phi,A\psi\rangle^2\le\langle1,\phi\rangle\langle\psi,A\psi\rangle$, so any trial $\psi$ yields a lower bound on $\mu$. Choose $\psi=k$. Then $\langle1,\psi\rangle=2x^3$.

Absorption and its reverse emission contribute equally, which removes the factor $\frac12$ if absorption alone is kept. The squared difference is

$$k^4+k'^4-2k^2k'^2c=kk'q^2+(k'^3-k^3)(k'-k).$$

Dividing by $q^2$ and integrating over $c$,

$$Q=\langle\psi,A\psi\rangle=N\int_0^\infty d\epsilon\,e^{-\epsilon/x}\left[2\epsilon(\epsilon+1)+(k'^3-k^3)(k'-k)L\right].$$

At large $\epsilon$, $k'-k\simeq1/2k$ and $k'^3-k^3\simeq3k/2$, so the last term tends to $\frac34\ln4\epsilon$. Its integral is $\frac34x(\ln4x-\gamma)$ to leading order, where $\gamma$ is Euler's constant. With $N=x-\frac12+1/(12x)+\dots$,

$$Q=4x^4-\tfrac23x^2+\tfrac34x^2(\ln4x-\gamma)+\dots$$

The limiting solution $k/2x$ has $\langle1,k/2x\rangle=x^2$. The bound relative to the limit is $(4x^6/Q)/x^2=4x^4/Q$, or

$$\frac{\mu}{\mu_{lim}}\simeq1-\frac1{x^2}\left[\frac3{16}(\ln4x-\gamma)-\frac16\right].$$

The bound lies below the true mobility by an amount quadratic in the trial mismatch. That mismatch is large only at low energy, where the weight is small, so the gap should fall roughly as $x^{-3}$. The full ladder solution supports this: the gap drops from 0.0036 at $x=5$ to 0.0005 at $x=10$. At $x=50$ the full ratio is 0.99972 and the expansion gives 0.99971.

The approach is not monotonic. The full ratio is 2.84 at $x=0.5$, 1.23 at $x=1$, 1.009 at $x=2$, 0.992 at $x=5$ and 0.996 at $x=10$. It crosses 1 before rising back towards it, so a good value of $\mu$ near the crossing does not prove that collisions are quasi-elastic.

## (h) What happens for semiconductor numbers?

**Take $m=0.07\,m_e$, $\kappa_\infty=11$, $\kappa_s=13$ and $\hbar\omega=35$ meV. Compare the limit with the full solution, then soften the phonon to 2.5 meV.**

These are rough values typical of direct-gap III–V semiconductors with light electrons. They give $\alpha=0.073$. At 300 K, $k_BT=25.85$ meV, and at $E=k_BT$

$$\frac{\hbar}{\tau k_BT}=2\alpha\sqrt{\frac{\hbar\omega}{k_BT}}=2(0.073)\sqrt{\frac{35}{25.85}}=0.17 .$$

Thus $\tau=150$ fs and

$$\mu_{lim}=\frac{8}{3\sqrt\pi}\,\frac{e(150\ \text{fs})}{0.07\,m_e}\simeq5670\ \text{cm}^2/\text{Vs}.$$

The ratio 0.17 also tests the theory. Boltzmann transport needs the collision broadening to be well below $k_BT$. That broadening is $\hbar$ times the total collision rate, which in the quasi-elastic limit exceeds $\hbar/\tau$ by the factor $n_c$ of part (e). For the 35 meV mode it is 0.06 to 0.23 $k_BT$ between $E=k_BT$ and $3k_BT$. This is acceptable, but the test would fail for a heavy mass and strongly polar lattice.

At 300 K, $x=0.74$ and the limit does not apply. The full mobility is 8950 cm²/Vs, 58% above the limiting value, and its local exponent $d\ln\mu/d\ln T$ is $-1.60$. At 600 K the two mobilities are 4220 and 4010 cm²/Vs, but the exponent is still $-0.72$. At 900 K they agree at about 3280 and 3270 cm²/Vs, while the exponent is $-0.56$ and $k_BT$ is only $2.2\hbar\omega$. This is close to the crossing found in part (g).

The invented 2.5 meV mode, with the same mass and permittivities, has $x=10.3$ at 300 K. The full mobility is 5650 cm²/Vs, within 0.4% of the unchanged limit, and the exponent is $-0.495$. An electron with $E=k_BT$ makes 3.7 collisions per momentum relaxation. Its rms energy change is $2.5\sqrt{3.71}=4.8$ meV, or 19% of its energy. However, $\hbar/\tau=0.17\,k_BT=4.4$ meV, and $\hbar$ times the total collision rate is 3.7 times larger, about 16 meV or $0.63\,k_BT$. This far exceeds the 2.5 meV quantum, so successive collisions are not well separated in time. The figures for this mode therefore illustrate the golden-rule model rather than a real crystal. Carriers below $\hbar\omega$ supply 0.014% of the limiting mobility.

Real III–V layers break the one-valley parabolic model as they are heated towards the limit. Take $E(1+aE)=\hbar^2k^2/2m$ with $a=(1-m/m_e)^2/E_g$ and a gap $E_g=1.4$ eV. In an elastic estimate without band-overlap factors, this nonparabolicity lowers the mobility by 14% at 300 K, 24% at 600 K and 32% at 900 K; keeping the collisions inelastic gives about 11%, 21% and 31%. With satellite valleys 0.3 eV higher and a density-of-states mass of $0.55\,m_e$, those valleys hold 0.02%, 6% and 32% of the electrons; intervalley scattering then also matters. At 900 K the intrinsic density exceeds the assumed electron density of $10^{15}$ cm$^{-3}$: for a fixed gap and a hole mass of $0.5\,m_e$ it is $1.3\times10^{15}$ cm$^{-3}$ with the central valley alone, and about $1.5\times10^{15}$ cm$^{-3}$ when the satellite valleys are included. A GaAs-like gap shrinks to about 1.1 eV by 900 K, which would raise this to roughly $10^{16}$ cm$^{-3}$. The 900 K mobility is thus a property of the model, not a prediction for a device.

The remaining effects are smaller than the nonparabolic correction at 300 K. The screening and acoustic rate ratios are taken against the elastic limiting rate, so at this temperature they show only the size of each effect. Static screening cuts that rate at $E=k_BT$ by 0.5%, and the density is 0.2% of the band's effective density of states. Acoustic scattering, with a deformation potential of 8 eV and an elastic constant of 140 GPa, has 2.7% of the limiting polar rate at $E=k_BT$; this ratio grows as $E$, reaching about 8% at $3k_BT$, the mean energy under the weight $z^2e^{-z}$. It lowers the 300 K mobility by 7 to 9%, not far below the nonparabolic correction. In a field of 0.1 kV/cm the full mobility gives a drift speed of 2% of the thermal speed $\sqrt{3k_BT/m}$. Ionised impurities are left out, and in doped layers they can lower the mobility further. The numerical output below lists the values at all three temperatures.

## Numbers as computed

```
band mass: 0.07 m_e
kappa_inf: 11.0, kappa_static: 13.0
III-V-like phonon energy: 35.0 meV
soft-mode phonon energy: 2.5 meV
alpha, III-V-like: 0.0730
alpha, soft mode: 0.2730
Full Boltzmann mobility / limiting formula:
  kT/hw= 0.5: full 2.84100, variational 1.10654
  kT/hw= 1.0: full 1.22633, variational 0.95939
  kT/hw= 2.0: full 1.00871, variational 0.96560
  kT/hw= 5.0: full 0.99182, variational 0.98824
  kT/hw=10.0: full 0.99631, variational 0.99580
  kT/hw=50.0: full 0.99972, variational 0.99971
expansion of this ratio at kT/hw=50: 0.99971
mobility exponent at kT/hw=50: -0.4995
III-V-like case:
  300 K: kT = 25.85 meV, kT/hw = 0.739
    limiting tau at E=kT: 150.0 fs
    limiting mobility: 5669 cm2/Vs
    full mobility: 8952 cm2/Vs
    full local exponent: -1.597
  600 K: kT = 51.70 meV, kT/hw = 1.477
    limiting tau at E=kT: 106.0 fs
    limiting mobility: 4009 cm2/Vs
    full mobility: 4225 cm2/Vs
    full local exponent: -0.722
  900 K: kT = 77.56 meV, kT/hw = 2.216
    limiting tau at E=kT: 86.6 fs
    limiting mobility: 3273 cm2/Vs
    full mobility: 3278 cm2/Vs
    full local exponent: -0.558
Soft-mode case at 300 K:
  kT/hw: 10.34
  full mobility: 5649 cm2/Vs
  full local exponent: -0.4951
  collisions per momentum relaxation, E=kT: 3.71
  rms energy change in that time: 4.81 meV
  mobility share from E<hw: 0.0140 %
Inputs for neglected effects (rough):
  gap 1.4 eV, satellite valley at 0.3 eV
  valley DOS mass 0.55 m_e, hole mass 0.5 m_e
  density 1e+15 cm^-3, field 0.1 kV/cm
  deformation potential 8 eV, stiffness 140 GPa
Neglected effects at 300, 600, 900 K:
  nonparabolic mobility change (%): -13.5, -24, -32.4
  satellite occupation (%): 0.0201, 6.24, 31.5
  density / band density of states: 0.00215, 0.000761, 0.000414
  screening cut of rate (%): 0.503, 0.149, 0.0722
  acoustic / polar rate, E=kT (%): 2.75, 5.5, 8.25
  hbar/(tau kT), E=kT: 0.17, 0.12, 0.098
  intrinsic density (cm^-3): 3.53e+06, 7.58e+12, 1.27e+15
  drift / thermal speed (%): 2.03, 0.677, 0.429
```
